\section*{Donor trap in a Ge pMOSFET: which Fermi level sets the capture and emission times?}

\subsection*{Setting and conventions}
A donor trap in the gate oxide of a model Ge pMOSFET exchanges holes with the channel at position $y$ and with no other reservoir. It is neutral before hole capture and positive after it. The mean waiting times are $\tau_c$ in the neutral state and $\tau_e$ in the positive state. The level $E_t$ is the energy of the neutral state minus that of the positive state, on the electron energy scale. The neutral state has one unpaired spin and the positive state none, so the degeneracy ratio is $g=g_0/g_+=2$.

The body is tied to the source, and $E_{FB}$ is the bulk Fermi level. The channel voltage $V(y)$, relative to the source, is defined through the hole quasi-Fermi level:
\begin{equation}
E_{Fp}(y)=E_{FB}-qV(y). \label{eq:qfl}
\end{equation}
The drain is negative. At the trap $V=-u$, with $u=0.06$ V assumed. Also assumed is $E_t-E_{FB}=0.02$ eV at this bias. The temperature is $T=300$ K.

\subsection*{Wrong attempt (do not use)}
Equilibrium statistics with the bulk Fermi level give
\begin{equation}
\frac{\tau_c}{\tau_e}=g\,e^{(E_{FB}-E_t)/kT}=0.923. \qquad\textbf{(wrong)} \label{eq:wrong}
\end{equation}
The hole occupancy is then $f=\tau_e/(\tau_c+\tau_e)=0.520$. For a current step $\delta I$, the variance $\delta I^2 f(1-f)$ is $0.250\,\delta I^2$, so the trap seems to sit near its noise maximum, $\delta I^2/4$.

\subsection*{Symptom}
A made-up record for this trap has $\tau_c=4.7$ ms and $\tau_e=0.5$ ms, a ratio of 9.40. The attempt puts the ratio below one.

\subsection*{Faulty line}
Equation~\eqref{eq:wrong} uses the Fermi level of the bulk, but the trap exchanges holes with the channel at $y$. By \eqref{eq:qfl} the two levels differ by $qu$.

\subsection*{Mended derivation}
Let the channel holes at $y$ follow Fermi--Dirac statistics at the lattice temperature $T$ with level $E_{Fp}(y)$. A valence state of energy $E$ holds an electron with probability $F$. Hole capture sends the trap's electron into an empty state, at rate $w_c(1-F)$; hole emission returns one, at rate $w_eF$. The coefficients do not depend on $F$. Detailed balance in full equilibrium therefore fixes their ratio:
\begin{equation}
\frac{w_c}{w_e}=\frac{1}{g}\,e^{(E_t-E)/kT}.
\end{equation}
Under bias, $F/(1-F)=e^{(E_{Fp}-E)/kT}$. The ratio of emission to capture rate is then the same for every $E$, and it survives summation over states:
\begin{equation}
\frac{\tau_c}{\tau_e}=g\,e^{(E_{Fp}(y)-E_t)/kT}=9.40. \label{eq:right}
\end{equation}
This agrees with the record within one per cent. Writing $\tau_c=1/(pv\sigma)$, with local hole density $p$ and mean thermal speed $v$, defines the capture cross-section $\sigma$; \eqref{eq:right} then gives $\tau_e$.

With $r=\tau_c/\tau_e$, $f(1-f)=r/(1+r)^2$. At fixed $\delta I$ and $T$ the variance peaks at $r=1$, where $E_t=E_{Fp}+kT\ln g$. It falls to half at $r=3\pm2\sqrt2$, so its full width in $E_t-E_{Fp}$ is
\begin{equation}
2kT\ln(3+2\sqrt2)=3.53\,kT .
\end{equation}

\subsection*{Size of the error}
\begin{itemize}
\item The attempt makes $\tau_c/\tau_e$ too small by the factor $e^{qu/kT}=10.2$.
\item The correct occupancy is 0.0962, not 0.520.
\item The correct variance is $0.0869\,\delta I^2$; the attempt overestimates it by a factor of 2.87.
\item The noise peak is misplaced by 60.0 meV, more than half its full width of 91.1 meV.
\end{itemize}